# Epstein's theorem: gauge invariance and current conservation in Hartree–Fock and CASSCF, part 2

A magnetic property computed with a variational wave function can depend on the gauge origin, and the induced current can have sources and sinks. Both faults lie in the trial set \(S[\mathbf A]\) on which the energy \(E\) is made stationary.

Atomic units are used, with electron charge \(-1\), fixed nuclei, \(N\) electrons and fine-structure constant \(\alpha\). The Hamiltonian is \(H[\mathbf A]=\sum_k\tfrac12(\mathbf p_k+\mathbf A(\mathbf r_k))^2+V\), and \(\mathbf j\) is the particle current. For real smooth \(f\), \(F=\sum_kf(\mathbf r_k)\), \(U_\lambda=e^{-i\lambda F}\) and \(U=U_1\). Then
\[
U_\lambda^\dagger H[\mathbf A]U_\lambda=H[\mathbf A-\lambda\nabla f],\qquad H[\mathbf A+\lambda\nabla f]=U_\lambda H[\mathbf A]U_\lambda^\dagger. \tag{1}
\]
Epstein's theorem states:

(a) If \(S[\mathbf A+\nabla f]=U_1S[\mathbf A]\), the stationary points at \(\mathbf A\) and at \(\mathbf A+\nabla f\) correspond one to one and have the same energy, density and current.

(b) If \(\Psi\) is stationary on \(S[\mathbf A]\) and \(U_\lambda\Psi\in S[\mathbf A]\) for small \(\lambda\), then \(\langle[H,F]\rangle=0\) and \(\int\mathbf j\cdot\nabla f=0\). If this holds for every compactly supported \(f\), then \(\nabla\cdot\mathbf j=0\).

For any normalised \(\Psi\), optimised or not,
\[
\frac{dE[U_\lambda\Psi]}{d\lambda}\Big|_0=-i\langle[H,F]\rangle=-\int\mathbf j\cdot\nabla f=\int f\,\nabla\cdot\mathbf j, \tag{2}
\]
A canonical Hartree–Fock orbital \(\varphi_p\), with energy \(\varepsilon_p\), has the current source
\[
\nabla\cdot\mathbf j_p=-\,\mathrm{Im}\int\frac{\varphi_p^*(\mathbf r)P(\mathbf r,\mathbf r')\varphi_p(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r' , \tag{3}
\]
where \(P(\mathbf r,\mathbf r')=2\sum_q\varphi_q(\mathbf r)\varphi_q^*(\mathbf r')\). In a complete basis,
\[
\int f\,\nabla\cdot\mathbf j=2\,\mathrm{Re}\,[\,i\,\mathrm{tr}(\mathsf f\mathcal F)]=i\,\mathrm{tr}\,[\mathsf f(\mathcal F-\mathcal F^\dagger)], \tag{5}
\]
where \(\mathsf f_{tp}=\langle\varphi_t|f|\varphi_p\rangle\) and \(\mathcal F-\mathcal F^\dagger\) is the orbital gradient. In \((pq|rs)\), \(p\) and \(r\) are conjugated; \(h\) is the one-electron Hamiltonian.

The relaxed current is \(\delta E/\delta\mathbf A\) with the parameters' response included. A nonlocal potential with a field-independent kernel breaks (1).

For a uniform field \(\mathbf B\) and origin \(\mathbf O\), \(\mathbf A_{\mathbf O}=\tfrac12\mathbf B\times\mathbf r_O\) with \(\mathbf r_O=\mathbf r-\mathbf O\). Shifting the origin by \(\mathbf d\) adds \(\mathbf c=-\tfrac12\mathbf B\times\mathbf d\). London orbitals \(\chi_\mu=e^{-i\mathbf A_{\mathbf O}(\mathbf R_\mu)\cdot\mathbf r}g_\mu\), with \(g_\mu\) centred at \(\mathbf R_\mu\), satisfy (a) for this shift but do not guarantee current conservation.

## Sum rules for the shielding

A nuclear moment \(\mathbf m\) at \(\mathbf K\) adds \(\mathbf A_m=\alpha^2\,\mathbf m\times\mathbf r_K/r_K^3\), with \(\mathbf r_K=\mathbf r-\mathbf K\). The shielding is \(\sigma_{ab}=\partial^2E/\partial B_a\partial m_b\) at zero field, on a branch of solutions with nonsingular Hessian. Treat \(\mathbf c\) as an independent constant vector potential. The shifted Hamiltonian is the unshifted one with \(\mathbf c=-\tfrac12\mathbf B\times\mathbf d\), an operator identity that holds in any fixed basis, so the chain rule gives \(\Delta\sigma_{ab}=\sum_g(\partial c_g/\partial B_a)E_{c_gm_b}\), subscripts on \(E\) denoting derivatives. For \(\mathbf d=R\hat{\mathbf z}\) and \(\mathbf B=B\hat{\mathbf y}\), \(\hat{\mathbf y}\times\hat{\mathbf z}=\hat{\mathbf x}\) gives \(c_x=-\tfrac12BR\) and
\[
\Delta\sigma_{yy}=-\tfrac12R\,E_{c_xm_y},\qquad\Delta\sigma_{zz}=0, \tag{6}
\]
the second because \(\mathbf c=0\) when \(\mathbf B\parallel\mathbf d\). Under (a) the energy does not depend on \(\mathbf c\) for any \(\mathbf m\), so \(E_{cm}=0\) and \(E_{cc}=0\).

Expanding \(\tfrac12(\mathbf p+\mathbf A_{\mathbf O}+\mathbf c+\mathbf A_m)^2\), all three potentials are divergence-free and commute with \(\mathbf p\) in the scalar product. With \((\mathbf a\times\mathbf r)\cdot\mathbf p=\mathbf a\cdot(\mathbf r\times\mathbf p)\), the first-order operators are \(p_x\), \(\tfrac12(\mathbf r_O\times\mathbf p)_y\) and \(\alpha^2(\mathbf r_K\times\mathbf p)_y/r_K^3\), all imaginary over real orbitals. The second-order operators are \(h_{c_xc_x}=1\), \(h_{c_xm_y}=\alpha^2(\hat{\mathbf y}\times\mathbf r_K)_x/r_K^3=\alpha^2z_K/r_K^3\), and \(h_{B_ym_y}=\tfrac12\alpha^2(\mathbf r_O\cdot\mathbf r_K-y_Oy_K)/r_K^3\).

For real closed-shell Hartree–Fock, write \(E=2\,\mathrm{tr}\,hD+2\,\mathrm{tr}\,J[D]D-\mathrm{tr}\,K[D]D\), where \(D=e^{\kappa}D_0e^{-\kappa}\) is the occupied projector and \(\kappa_{ai}=\kappa_{ia}=iy_{ai}\) with real \(y\) (\(i,j\) occupied, \(a,b\) virtual). Then \(D_1=[\kappa,D_0]\) has \(D_{1,ai}=iy_{ai}\), \(D_{1,ia}=-iy_{ai}\). Idempotency at second order gives \(D_{2,ab}=\sum_iy_{ai}y_{bi}\) and \(D_{2,ij}=-\sum_ay_{ai}y_{aj}\). The Fock term is \(2\sum(\varepsilon_a-\varepsilon_i)y_{ai}^2\). The Coulomb term vanishes since an antisymmetric \(D_1\) carries no density. In \(\mathrm{tr}\,K[D_1]D_1=\sum(pq|rs)D_{1,qr}D_{1,sp}\), the two terms with like blocks carry \((\pm i)^2=-1\) and the integral \((aj|bi)\); the two with unlike blocks carry \(i(-i)=+1\) and \((ab|ij)\). A perturbation \(h_{ai}=ib_{ai}\), \(h_{ia}=-ib_{ai}\), couples as \(2\,\mathrm{tr}\,hD_1=4\,b\cdot y\). Collecting,
\[
\Delta E=4\,b\cdot y+2\,y^TMy,\qquad M_{ai,bj}=(\varepsilon_a-\varepsilon_i)\delta_{ab}\delta_{ij}-(ab|ij)+(aj|bi).
\]
Stationarity gives \(y=-M^{-1}b\) and \(\Delta E=-2\,b^TM^{-1}b\). With \(b\) linear in two strengths \(u,v\),
\[
E_{uv}=\langle h_{uv}\rangle-4\,b_u^TM^{-1}b_v. \tag{7}
\]
The condition \(E_{cc}=0\) reads \(4\,b_c^TM^{-1}b_c=N\), the Thomas–Reiche–Kuhn sum in velocity form.

## A lattice on which the basis is complete

On a grid the site basis is finite and complete and \(U\) is diagonal, so closure holds without a limit. The hopping element is \(h_{ik}=-t\,e^{i\theta_{ik}}\), \(\theta_{ik}=\int_i^k\mathbf A\cdot d\mathbf l\). A gauge change adds \(f_k-f_i\) to \(\theta_{ik}\), giving \(e^{-if_i}h_{ik}e^{if_k}\), which is (1). With the spin-summed \(D_{ik}=\langle a_i^\dagger a_k\rangle\) the link energy is \(h_{ik}D_{ik}+\text{c.c.}\), and its derivative is \(J_{ik}=2\,\mathrm{Re}(ih_{ik}D_{ik})=-2\,\mathrm{Im}(h_{ik}D_{ik})\), the current from \(i\) to \(k\). Equation (2) becomes \(-\tfrac12\sum_{ik}J_{ik}(f_k-f_i)=\sum_if_i\,\mathrm{div}_i\), with \(\mathrm{div}_i=\sum_kJ_{ik}\), because \(J_{ki}=-J_{ik}\).

The model has four electrons on a \(4\times3\) grid of spacing 1 bohr, \(t=0.5\) Eh, a diagonal \(4t\) plus the attraction of charges 2, 1 and 1 at (1, 1.5), (0, 0.5) and (3, 0.5) bohr, and all Coulomb interactions softened to \(1/\sqrt{r^2+1}\). The field \(B=0.3\) a.u. (\(7.05\times10^4\) T) is chosen to put a phase of 0.3 rad around each plaquette. Sites are numbered \(3x+y\). CASSCF has one inactive orbital and two electrons in two active orbitals, singlet coupled. Currents are in electrons per atomic time unit, and the full numbers are in the numerical output.

Each method was run separately with the origin at (0,0), at (3,2), and with a random \(f_i\) on each site. The energies are \(-3.2795760124\) (HF), \(-3.2801768797\) (CASCI) and \(-3.2872619665\) Eh (CASSCF, active occupations 1.98656 and 0.01344) in all three gauges; agreement was tested to \(10^{-9}\) Eh, and that of the link currents to \(10^{-7}\). The largest current flows on link \(5\to8\): 0.0780837 for HF and 0.0771451 for CASSCF, each equal to the finite-difference derivative of the reoptimised energy with respect to \(\theta\). The largest divergences are \(10^{-14}\) and \(3\times10^{-13}\). By (5) with \(f\) equal to one on a single site, a converged divergence measures the leftover orbital gradient.

The lowest canonical HF orbital has a largest divergence of \(2.64\times10^{-3}\), which was tested to equal the lattice form of the source in (3). For CASCI, (2) was tested away from stationarity with a random \(f\): \(dE/d\lambda=-1.615809\times10^{-3}\) Eh against \(\sum_if_i\,\mathrm{div}_i=-1.615810\times10^{-3}\) Eh. Its largest divergence, \(3.46\times10^{-4}\) at site 10, is 0.4% of the largest HF link current, while the relaxed divergence at that site, with the HF orbitals reoptimised for each twisted link, is \(10^{-11}\). In the two-root average with equal weights the mean divergence is \(5\times10^{-14}\) and both roots show \(5.113\times10^{-3}\); the magnitudes coincide because \(\tfrac12(\mathrm{div}^{(1)}+\mathrm{div}^{(2)})=0\) at each site.

Six fixed Gaussians give HF energies of \(-3.22305\) and \(-3.20458\) Eh for the two origins, a spread of 0.0185 Eh, and a largest divergence of 0.081 with the origin at (0,0) and 0.131 with it at (3,2), no smaller than the largest link current of the complete basis. With London phases both origins give \(-3.24804640\) Eh, and the divergence is still 0.018. A nonlocal projector of strength 0.5 Eh in the complete basis gives \(-2.43133\) and \(-2.44648\) Eh and a largest divergence in the hopping current of 0.051 with the origin at (0,0) and 0.126 with it at (3,2).

## Proton shielding in hydrogen fluoride

Fluorine is at the coordinate origin and hydrogen at \(R=0.92\) Å \(=1.73855\) bohr on the \(z\) axis, a fixed distance near equilibrium. The level is coupled RHF with a common gauge origin; correlation, vibration and relativity are left out, and CASSCF is not run for this molecule. In cc-pVDZ, (7) was tested against finite-field complex SCF, which gives \(E_{cc}=4.70781\) and \(E_{cm}/\alpha^2=-1.12256\) a.u.

The prefactor in (6) is \(-\tfrac12\times1.73855\times53.2514=-46.290\) ppm per unit of \(E_{cm}/\alpha^2\). In cc-pVDZ, \(E_{cm}/\alpha^2=-2.96882+1.84626=-1.12256\), and (6) predicts \(46.290\times1.12256=51.96\) ppm. The direct calculation gives \(\sigma_{yy}=2.900+16.341=19.241\) ppm with the origin on F and \(140.326-69.122=71.204\) ppm with it on H, a difference of 51.96 ppm. The parts match separately: the diamagnetic term moves by \(46.290\times2.96882=137.43\) ppm and the paramagnetic term by \(-46.290\times1.84626=-85.46\) ppm. Since \(\sigma_{xx}=\sigma_{yy}\) by axial symmetry and \(\sigma_{zz}=43.809\) ppm does not move, the isotropic shift is \(\tfrac23\times51.96=34.64\) ppm.

| basis | sum, \(x\) component (\(N=10\)) | \(E_{cm}/\alpha^2\) | \(\Delta\sigma_{yy}\)/ppm |
|---|---|---|---|
| cc-pVDZ | 5.292 | \(-1.1226\) | 51.96 |
| cc-pVTZ | 7.988 | \(-0.4514\) | 20.89 |
| cc-pVQZ | 9.168 | \(-0.1687\) | 7.81 |

The diamagnetic part of \(E_{cm}/\alpha^2\), an expectation value over the unperturbed density, changes from \(-2.969\) to \(-3.003\) across the series, while the response part grows from 1.846 to 2.834. The defect therefore lies mostly in the first-order orbitals, which in the closed limit would be \(-ic_xx\varphi_i\), the first-order term of \(e^{-i\mathbf c\cdot\mathbf r}\varphi_i\). In cc-pVQZ the response recovers \(2.834/3.003=94\%\) of the diamagnetic term, and the remaining 6% is still 7.8 ppm because the two cancelling terms are each over 100 ppm. The isotropic value with the origin on F is 27.43, 27.79 and 27.83 ppm in the three bases, and with the origin on H it is 62.07, 41.72 and 33.04 ppm. If the basis series converges to a complete basis, the theorem gives the two sequences the same limit; it does not say which approaches it faster. Neither sequence is converged to the digits shown: with density fitting, the values for the origin on F and on H are 27.76 and 31.86 ppm in aug-cc-pVQZ, 27.87 and 30.67 ppm in cc-pV5Z, and 27.88 and 30.10 ppm in aug-cc-pV5Z, where the two origins still differ by 2.2 ppm.

## Computed results

```
grid 4x3, spacing 1.0 bohr, t = 0.5 Eh, softening 1 bohr^2, 4 electrons
centres (Z, position/bohr): [(2.0, (1.0, 1.5)), (1.0, (0.0, 0.5)), (1.0, (3.0, 0.5))]
B = 0.3 a.u. = 7.052e+04 T; currents in 1/(a.u. time)
origin (0,0): E_HF -3.2795760124  E_CASCI -3.2801768797  E_CASSCF -3.2872619665 Eh
origin (3,2): E_HF -3.2795760124  E_CASCI -3.2801768797  E_CASSCF -3.2872619665 Eh
random f: E_HF -3.2795760124  E_CASCI -3.2801768797  E_CASSCF -3.2872619665 Eh
CASSCF natural occupations: [2.      1.98656 0.01344]
HF: largest J 0.0780837 (link 5->8), dE/dtheta 0.0780837, max|div| 9.9e-15
CASSCF: largest J 0.0771451 (link 5->8), dE/dtheta 0.0771451, max|div| 2.6e-13
lowest HF orbital: max|div| 2.639e-03 (equals exchange source)
CASCI: dE[U psi]/dlambda -1.615809e-03 Eh, sum f div -1.615810e-03 Eh
CASCI site 10: expectation div 3.464e-04, relaxed div 1.1e-11
SA-CASSCF: E_avg -3.10867754 Eh, max|div| avg 4.6e-14, roots 5.113e-03 5.113e-03
6 Gaussians exp(-0.5 r^2) at [[0.0, 0.5], [1.0, 1.5], [3.0, 0.5], [1.0, 0.0], [2.0, 1.0], [3.0, 2.0]] ; projector 0.5 Eh on the second
HF, fixed Gaussians: E -3.22305376 / -3.20458451 Eh (two origins), max|div| 8.143e-02
HF, London Gaussians: E -3.24804640 / -3.24804640 Eh (two origins), max|div| 1.848e-02
HF, nonlocal projector: E -2.43132583 / -2.44648349 Eh (two origins), max|div| 5.110e-02
FH: R = 0.92 angstrom = 1.73855 bohr, alpha^2 = 53.2514 ppm
cc-pvdz: 19 AOs, E -100.019289 Eh, TRK sum 5.2922, E_cc 4.7078 a.u.
  origin F: sigma_yy dia 2.900 para 16.341 total 19.241, zz 43.809, iso 27.430 ppm
  origin H: sigma_yy dia 140.326 para -69.122 total 71.204, zz 43.809, iso 62.072 ppm
  E_cm/alpha^2 dia -2.96882 para 1.84626 a.u.; shift 51.964, formula 51.964 ppm
  finite-field SCF: E_cc 4.70781, E_cm/alpha^2 -1.12256 a.u.
cc-pvtz: 44 AOs, E -100.057863 Eh, TRK sum 7.9875, E_cc 2.0125 a.u.
  origin F: sigma_yy dia 1.708 para 18.027 total 19.735, zz 43.909, iso 27.793 ppm
  origin H: sigma_yy dia 140.481 para -99.853 total 40.628, zz 43.909, iso 41.722 ppm
  E_cm/alpha^2 dia -2.99790 para 2.54654 a.u.; shift 20.893, formula 20.893 ppm
cc-pvqz: 85 AOs, E -100.067530 Eh, TRK sum 9.1677, E_cc 0.8323 a.u.
  origin F: sigma_yy dia 1.432 para 18.402 total 19.834, zz 43.835, iso 27.834 ppm
  origin H: sigma_yy dia 140.430 para -112.789 total 27.641, zz 43.835, iso 33.039 ppm
  E_cm/alpha^2 dia -3.00277 para 2.83411 a.u.; shift 7.807, formula 7.807 ppm
```
